# The zero-temperature Fowler-Nordheim prefactor for oxide leakage: test program

```python
# Result under test (atomic units): zero-temperature Fowler-Nordheim current
#   J = F^2/(16 pi^2 phi) * exp(-B),  B = 4 sqrt(2 m_ox) phi^(3/2) / (3 F)
# F: force on the electron in the oxide; phi: barrier above the Fermi level;
# m_ox: oxide mass; m_emit: emitter mass; fermi: Fermi energy above band bottom.
# Transverse momentum is conserved; transmission is the bare WKB exponential.
# d = F/(2 sqrt(2 m_ox phi)) is the energy over which transmission falls by e.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import airy

HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR_NM = sc.physical_constants["Bohr radius"][0] * 1e9
FIELD_AU = 10 * HARTREE / BOHR_NM          # MV/cm per atomic unit
CURRENT_AU = (sc.physical_constants["atomic unit of current"][0]
              / (BOHR_NM * 1e-7) ** 2)     # A/cm2 per atomic unit

nodes, weights = np.polynomial.legendre.leggauss(300)
nodes, weights = (nodes + 1) / 2, weights / 2


def exponent(field, height, m_ox):
    return 4 * np.sqrt(2 * m_ox) * height ** 1.5 / (3 * field)


def decay_energy(field, phi, m_ox):
    return field / (2 * np.sqrt(2 * m_ox * phi))


def fn_current(field, phi, m_ox):
    return field**2 / (16 * np.pi**2 * phi) * np.exp(-exponent(field, phi, m_ox))


def airy_transmission(kx, height, field, m_emit, m_ox):
    """Exact transmission of a sharp-edged, unbounded triangular barrier."""
    g = (2 * m_ox * field) ** (1 / 3)
    ai, aip, bi, bip = airy(g * height / field)
    q = m_emit * g / (m_ox * kx)
    with np.errstate(over="ignore"):
        return 4 * q / np.pi / ((bi - q * aip) ** 2 + (ai + q * bip) ** 2)


def direct_current(field, phi, fermi, m_emit, m_ox, model="wkb"):
    """Sum of velocity times transmission over the occupied half Fermi sphere."""
    kf = np.sqrt(2 * m_emit * fermi)
    kt = (kf * nodes)[:, None]
    kmax = np.sqrt(kf**2 - kt**2)
    kx = kmax * nodes[None, :]
    energy = (kx**2 + kt**2) / (2 * m_emit)
    height = phi + fermi - energy + kt**2 / (2 * m_ox)
    if model == "normal energy only":
        height = phi + fermi - kx**2 / (2 * m_emit)
    if model == "airy":
        trans = airy_transmission(kx, height, field, m_emit, m_ox)
    else:
        trans = np.exp(-exponent(field, height, m_ox))
    measure = kf * weights[:, None] * kmax * weights[None, :] * 2 * np.pi * kt
    return 2 / (2 * np.pi) ** 3 * np.sum(measure * kx / m_emit * trans)


def image_current(field, phi, m_ox, eps):
    """WKB current with the image term -1/(4 eps x) in the barrier."""
    span = 40 * decay_energy(field, phi, m_ox)
    u = (span * nodes)[:, None]
    height = phi + u
    root = np.sqrt(height**2 - field / eps)
    centre, half = height / (2 * field), root / (2 * field)
    theta = (np.pi * (nodes - 0.5))[None, :]
    x = centre + half * np.sin(theta)
    action = 2 * np.sqrt(2 * m_ox * field) * np.sum(
        np.pi * weights * half**2 * np.cos(theta) ** 2 / np.sqrt(x), axis=1)
    return m_ox / (2 * np.pi**2) * np.sum(
        span * weights * u[:, 0] * np.exp(-action))


def thermal_factor(tau, big_b=None):
    """J(T)/J(0), tau = kT/d; linear exponent if big_b is None."""
    def log_trans(s):
        if big_b is None:
            return -s
        return big_b - big_b * max(1 + 2 * s / (3 * big_b), 0.0) ** 1.5
    low = -60.0 if big_b is None else -1.5 * big_b
    opts = dict(epsabs=0, epsrel=1e-9, limit=300)

    def hot(s):
        return tau * np.logaddexp(0, s / tau) * np.exp(log_trans(s))

    top = quad(hot, low, 0, **opts)[0] + quad(hot, 0, 50, **opts)[0]
    return top / quad(lambda s: s * np.exp(log_trans(s)), 0, 50, **opts)[0]


# Example: aluminium-like gate on SiO2, rough typical parameters
field_mv, phi_ev, fermi_ev = 10.0, 3.2, 11.7
m_emit, m_ox, thick_nm = 1.0, 0.42, 8.0
F, phi, fermi = field_mv / FIELD_AU, phi_ev / HARTREE, fermi_ev / HARTREE
B, d = exponent(F, phi, m_ox), decay_energy(F, phi, m_ox)

# Supply function: count transverse modes of a large periodic square
box, below = 10000.0, 1.0 / HARTREE
n = np.arange(-400, 401)
kt2 = (2 * np.pi / box) ** 2 * (n[:, None] ** 2 + n[None, :] ** 2)
total = fermi - below + kt2 / (2 * m_ox)
count = np.sum((total < fermi) & (2 * m_emit * total > kt2))
supply_count = 2 * count / box**2 / (2 * np.pi)
supply_formula = m_ox * below / (2 * np.pi**2)
assert abs(supply_count / supply_formula - 1) < 2e-3   # lattice edge error

# WKB exponent with transverse momentum, and its slope at the Fermi level
kt_test = 0.1
h_test = phi + kt_test**2 / (2 * m_ox)
action = 2 * quad(lambda x: np.sqrt(max(
    2 * m_ox * (phi - F * x) + kt_test**2, 0)), 0, h_test / F)[0]
assert abs(action / exponent(F, h_test, m_ox) - 1) < 1e-6
step = 1e-4 * phi
slope = (exponent(F, phi + step, m_ox) - exponent(F, phi - step, m_ox)) / (2 * step)
assert abs(slope * d - 1) < 1e-6

# Final formula against the k-space sum; remainder is of second order in 1/B
for scale in (1.0, 0.5, 0.25):
    b_here = exponent(scale * F, phi, m_ox)
    ratio = (direct_current(scale * F, phi, fermi, m_emit, m_ox)
             / fn_current(scale * F, phi, m_ox))
    assert abs(ratio - (1 - 1 / b_here)) < 3 / b_here**2

# Powers of field and barrier in the prefactor, from the k-space sum
weak = 0.2 * F
b_weak = exponent(weak, phi, m_ox)


def log_prefactor(field, barrier):
    return (np.log(direct_current(field, barrier, fermi, m_emit, m_ox))
            + exponent(field, barrier, m_ox))


span = np.log(1.01 / 0.99)
power_f = (log_prefactor(1.01 * weak, phi) - log_prefactor(0.99 * weak, phi)) / span
power_phi = (log_prefactor(weak, 1.01 * phi) - log_prefactor(weak, 0.99 * phi)) / span
assert abs(power_f - (2 - 1 / b_weak)) < 5 / b_weak**2
assert abs(power_phi - (-1 + 1.5 / b_weak)) < 8 / b_weak**2

# Emitter mass drops out; it returns if only the normal energy counts
J_direct = direct_current(F, phi, fermi, m_emit, m_ox)
for mass in (0.2, 0.42, 2.0):
    assert abs(direct_current(F, phi, fermi, mass, m_ox) / J_direct - 1) < 1e-6
mass_factor = direct_current(F, phi, fermi, m_emit, m_ox,
                             "normal energy only") / J_direct
assert abs(mass_factor * m_ox / m_emit - 1) < 1e-6

# Shallow band, equal masses, in a weak field
F1 = 0.1 * F
x = 1.2
shallow = direct_current(F1, phi, x * decay_energy(F1, phi, m_ox), m_ox, m_ox)
shallow /= direct_current(F1, phi, fermi, m_ox, m_ox)
assert abs(shallow - (1 - (1 + x) * np.exp(-x))) < 2 / exponent(F1, phi, m_ox)
shallow_ev = 0.1
shallow_factor = direct_current(F, phi, shallow_ev / HARTREE, m_ox, m_ox) / J_direct

# Wave matching at a sharp interface
v_in, v_ox = np.sqrt(2 * fermi / m_emit), np.sqrt(2 * phi / m_ox)
matching = 4 * v_in * v_ox / (v_in**2 + v_ox**2)
b1 = exponent(F1, phi, m_ox)
exact = airy_transmission(m_emit * v_in, phi, F1, m_emit, m_ox)
assert abs(exact / (matching * np.exp(-b1)) - 1) < 1 / b1
airy_factor = direct_current(F, phi, fermi, m_emit, m_ox, "airy") / J_direct

# Temperature
temps = (300.0, 400.0)
taus = [sc.k * t / sc.e / HARTREE / d for t in temps]
closed = [np.pi * t / np.sin(np.pi * t) for t in taus]
for tau, value in zip(taus, closed):
    assert abs(thermal_factor(tau) / value - 1) < 1e-6
thermal = [thermal_factor(tau, B) for tau in taus]

# Image force, with a rough high-frequency permittivity of SiO2
eps_fast = 2.1
assert abs(image_current(F, phi, m_ox, 1e12) / J_direct - 1) < 1e-5
lowering = np.sqrt(F / eps_fast)
grid = np.linspace(0.5, 60, 200001)
assert abs(np.min(F * grid + 1 / (4 * eps_fast * grid)) / lowering - 1) < 1e-6
image_factor = image_current(F, phi, m_ox, eps_fast) / J_direct

# Two-band dispersion in the oxide gap (rough gap), at the Fermi level
gap_ev = 9.0
gap = gap_ev / HARTREE
B_two = 2 / F * quad(lambda e: np.sqrt(2 * m_ox * e * (1 - e / gap)), 0, phi,
                     epsabs=0)[0]

# Trapped electrons in a sheet at mid-oxide, gate voltage held fixed
sheet, eps_static = 1e12, 3.9
voltage = field_mv * thick_nm / 10
jump = sheet * sc.e / (eps_static * sc.epsilon_0 * 1e-2) / 1e6   # MV/cm
cathode = field_mv - jump / 2
cells = 80
h = thick_nm / cells
matrix = (np.diag(-2 * np.ones(cells - 1)) + np.diag(np.ones(cells - 2), 1)
          + np.diag(np.ones(cells - 2), -1)) / h
source = np.zeros(cells - 1)
source[cells // 2 - 1] = jump / 10
source[-1] -= voltage / h
potential = np.linalg.solve(matrix, source)
assert abs(10 * potential[0] / h - cathode) < 1e-8
J = fn_current(F, phi, m_ox)
trap_factor = fn_current(cathode / FIELD_AU, phi, m_ox) / J

# Unit conversion checked against SI constants
coefficient = J * np.exp(B) * CURRENT_AU / (field_mv * 1e6) ** 2
universal = sc.e**2 / (16 * np.pi**2 * sc.hbar)
assert abs(coefficient * phi_ev / universal - 1) < 1e-6
distance = phi_ev / (field_mv / 10)
assert distance < thick_nm / 2
charge_bd = 10.0

print(f"field: {field_mv:.1f} MV/cm")
print(f"barrier: {phi_ev:.2f} eV")
print(f"emitter Fermi energy: {fermi_ev:.1f} eV")
print(f"emitter mass: {m_emit:.2f} electron masses")
print(f"oxide mass: {m_ox:.2f} electron masses")
print(f"oxide thickness: {thick_nm:.1f} nm")
print(f"oxide voltage: {voltage:.1f} V")
print(f"tunnelling distance: {distance:.2f} nm = {10*distance:.1f} angstrom")
print(f"decay energy d: {d*HARTREE:.4f} eV")
print(f"Fermi energy / d: {fermi/d:.1f}")
print(f"exponent B: {B:.3f}")
print(f"B times field: {B*field_mv:.1f} MV/cm")
print(f"exp(-B): {np.exp(-B):.3e}")
print(f"universal constant (prefactor times barrier): {universal:.4e} A eV/V^2")
print(f"prefactor coefficient J exp(B)/F^2: {coefficient:.4e} A/V^2")
print(f"prefactor current: {J*np.exp(B)*CURRENT_AU:.3e} A/cm2")
print(f"J, formula: {J*CURRENT_AU:.3e} A/cm2 = {J:.3e} atomic units")
print(f"J, k-space sum: {J_direct*CURRENT_AU:.3e} A/cm2")
print(f"k-space sum / formula: {J_direct/J:.4f}")
print(f"1 - 1/B: {1-1/B:.4f}")
for f_mv in (8.0, 12.0):
    value = fn_current(f_mv / FIELD_AU, phi, m_ox) * CURRENT_AU
    print(f"J, formula at {f_mv:.0f} MV/cm: {value:.3e} A/cm2")
print(f"field for the power test: {weak*FIELD_AU:.1f} MV/cm")
print(f"prefactor power of field: {power_f:.4f}")
print(f"prefactor power of barrier: {power_phi:.4f}")
print(f"supply 1 eV below Fermi level, counted/formula: "
      f"{supply_count/supply_formula:.5f}")
print(f"current factor, normal energy only: {mass_factor:.3f}")
print(f"shallow band depth (emitter mass = oxide mass): {shallow_ev:.2f} eV")
print(f"current factor, shallow band: {shallow_factor:.3f}")
for t, full, simple in zip(temps, thermal, closed):
    print(f"thermal factor at {t:.0f} K: {full:.3f} (linearised {simple:.3f})")
print(f"wave-matching factor at Fermi level: {matching:.3f}")
print(f"current factor, exact sharp triangle: {airy_factor:.3f}")
print(f"high-frequency permittivity (rough): {eps_fast:.1f}")
print(f"image barrier lowering: {lowering*HARTREE:.3f} eV")
print(f"current factor, image force: {image_factor:.2f}")
print(f"oxide gap (rough): {gap_ev:.1f} eV")
print(f"exponent with two-band dispersion: {B_two:.3f}")
print(f"exponential factor, two-band dispersion: {np.exp(B-B_two):.2f}")
print(f"trapped electrons at mid-oxide: {sheet:.1e} per cm2")
print(f"static permittivity (rough): {eps_static:.1f}")
print(f"cathode field with traps: {cathode:.3f} MV/cm")
print(f"current factor, trapped charge: {trap_factor:.3f}")
print(f"breakdown charge (rough): {charge_bd:.0f} C/cm2")
print(f"time to pass it at formula J: {charge_bd/(J*CURRENT_AU):.2e} s")
print("tests ok")
```

Printed output:

```
field: 10.0 MV/cm
barrier: 3.20 eV
emitter Fermi energy: 11.7 eV
emitter mass: 1.00 electron masses
oxide mass: 0.42 electron masses
oxide thickness: 8.0 nm
oxide voltage: 8.0 V
tunnelling distance: 3.20 nm = 32.0 angstrom
decay energy d: 0.0842 eV
Fermi energy / d: 139.0
exponent B: 25.341
B times field: 253.4 MV/cm
exp(-B): 9.873e-12
universal constant (prefactor times barrier): 1.5414e-06 A eV/V^2
prefactor coefficient J exp(B)/F^2: 4.8170e-07 A/V^2
prefactor current: 4.817e+07 A/cm2
J, formula: 4.756e-04 A/cm2 = 2.011e-18 atomic units
J, k-space sum: 4.582e-04 A/cm2
k-space sum / formula: 0.9635
1 - 1/B: 0.9605
J, formula at 8 MV/cm: 5.396e-07 A/cm2
J, formula at 12 MV/cm: 4.676e-02 A/cm2
field for the power test: 2.0 MV/cm
prefactor power of field: 1.9923
prefactor power of barrier: -0.9885
supply 1 eV below Fermi level, counted/formula: 1.00006
current factor, normal energy only: 2.381
shallow band depth (emitter mass = oxide mass): 0.10 eV
current factor, shallow band: 0.344
thermal factor at 300 K: 1.180 (linearised 1.174)
thermal factor at 400 K: 1.351 (linearised 1.340)
wave-matching factor at Fermi level: 1.955
current factor, exact sharp triangle: 1.965
high-frequency permittivity (rough): 2.1
image barrier lowering: 0.828 eV
current factor, image force: 11.93
oxide gap (rough): 9.0 eV
exponent with two-band dispersion: 22.437
exponential factor, two-band dispersion: 18.25
trapped electrons at mid-oxide: 1.0e+12 per cm2
static permittivity (rough): 3.9
cathode field with traps: 9.768 MV/cm
current factor, trapped charge: 0.523
breakdown charge (rough): 10 C/cm2
time to pass it at formula J: 2.10e+04 s
tests ok
```
